# Closest orthonormal gauge: O 2p orbitals in a planar MgO model

A Wannier function inherits its shape from the phases and mixtures chosen for the Bloch states at each wave vector $\mathbf k$. Löwdin-orthonormalised projection fixes that choice by asking for the orthonormal states closest to a set of trial orbitals. A model with three orbitals shows in closed form what this does.

## The general statement

Take $J$ orthonormal Bloch states $|\psi_{m\mathbf k}\rangle$ and $J$ orthonormal trial Bloch sums $|g_{n\mathbf k}\rangle$. Define

$$A_{mn}=\langle\psi_{m\mathbf k}|g_{n\mathbf k}\rangle ,\qquad |\phi_{n\mathbf k}\rangle=\sum_m|\psi_{m\mathbf k}\rangle U_{mn},$$

with $U$ unitary. The total squared distance from the trial set is

$$d^2=\sum_n\lVert\phi_n-g_n\rVert^2=2J-2\,\mathrm{Re}\,\mathrm{tr}(U^\dagger A).$$

The closest set therefore maximises $\mathrm{Re}\,\mathrm{tr}(U^\dagger A)$. Write the singular value decomposition $A=V\Sigma W^\dagger$, with singular values $\sigma_i$. Then

$$\mathrm{Re}\,\mathrm{tr}(U^\dagger A)=\sum_i\sigma_i\,\mathrm{Re}\,Z_{ii}\le\sum_i\sigma_i,\qquad Z=W^\dagger U^\dagger V .$$

The bound holds because $Z$ is unitary, so $|Z_{ii}|\le1$. If every $\sigma_i>0$, equality requires $Z=1$, which gives the unique maximiser

$$U=VW^\dagger=A(A^\dagger A)^{-1/2}.$$

Two properties follow.

- **Input gauge.** Replacing the Bloch states by $\sum_m|\psi_m\rangle G_{mn}$, with $G$ unitary, turns $A$ into $G^\dagger A$ and $U$ into $G^\dagger U$. The factors $G$ and $G^\dagger$ cancel in $|\phi_n\rangle$.
- **Smoothness.** Let $P=\sum_m|\psi_m\rangle\langle\psi_m|$ and $S_{ln}=\langle g_l|P|g_n\rangle=(A^\dagger A)_{ln}$. Then $|\phi_n\rangle=\sum_l P|g_l\rangle(S^{-1/2})_{ln}$. These states are smooth in $\mathbf k$ wherever $P$ and the trial sums are smooth and $S$ is non-singular. For a smooth Hamiltonian matrix, $P$ is smooth where a gap separates the $J$ bands from all others.

## The smallest model

For $J=1$, $U$ is a single phase. For $J=2$ with two basis orbitals, $P=1$ and $S=1$, so there is nothing to orthonormalise. The smallest model with $J\ge2$ and $S\ne1$ thus has three orbitals.

Take one planar rock-salt layer with O $p_x$, O $p_y$ and Mg $s$ orbitals, assumed orthonormal. Each O atom has Mg neighbours at distance $d$ along $\pm x$ and $\pm y$. The hopping between $p_x$ and the $s$ orbitals at $\pm d\hat x$ is $\pm t$, and likewise for $y$. All other hoppings are set to zero.

Bloch sums carry the phase $e^{i\mathbf k\cdot\mathbf r}$ of each atomic position $\mathbf r$, and the $s$ sum is multiplied by $-i$ to make the matrix real. In the order $(p_x,p_y,s)$, with energies measured from the $p$ level,

$$H=\begin{pmatrix}0&0&v_x\\0&0&v_y\\v_x&v_y&\Delta\end{pmatrix},\qquad v_j=2t\sin(k_jd),\quad \Delta>0 .$$

Let $v=\sqrt{v_x^2+v_y^2}$, $n_j=v_j/v$ and $D=\sqrt{\Delta^2+4v^2}$. Define also

$$c=\sqrt{\tfrac12\left(1+\Delta/D\right)},\qquad s_\theta=\sqrt{1-c^2}=\frac{v}{Dc}.$$

For $v\ne0$ the two lower states are

$$|1\rangle=-n_y|p_x\rangle+n_x|p_y\rangle,\qquad E_1=0,$$

$$|2\rangle=c\,(n_x|p_x\rangle+n_y|p_y\rangle)-s_\theta|s\rangle,\qquad E_2=\tfrac12(\Delta-D).$$

The third level, $\tfrac12(\Delta+D)$, is at least $\Delta$, so the two-band group is isolated at every $\mathbf k$.

At $\Gamma$ the two lower levels meet, and these eigenstates have no continuous limit. Approaching along positive $k_x$ gives $|1\rangle=|p_y\rangle$; approaching along positive $k_y$ gives $|1\rangle=-|p_x\rangle$ (for $t>0$).

## Projection in closed form

With $p_x$ and $p_y$ as trial orbitals,

$$A=\begin{pmatrix}1&0\\0&c\end{pmatrix}\begin{pmatrix}-n_y&n_x\\n_x&n_y\end{pmatrix}.$$

This is already a singular value decomposition: $V=1$, the singular values are $1$ and $c$, and the orthogonal matrix on the right is $W^\dagger$. Replacing the singular values by 1 leaves $U=W^\dagger$. The projected states are

$$|\phi_j\rangle=|p_j\rangle-\frac{v_j\,(v_x|p_x\rangle+v_y|p_y\rangle)}{D^2c^2(1+c)}-\frac{v_j}{Dc}|s\rangle .$$

The ill-defined direction $n_j$ has dropped out. Since $D\ge\Delta>0$ and $c^2>\tfrac12$, every coefficient is smooth, including at $\Gamma$, where $|\phi_j\rangle=|p_j\rangle$.

To test optimality, rotate the result by an angle $\alpha$, replacing $U$ by $UR(\alpha)$. The overlap becomes

$$\mathrm{Re}\,\mathrm{tr}\big[(UR(\alpha))^\dagger A\big]=(1+c)\cos\alpha ,$$

which is largest at $\alpha=0$. The minimum squared distance is $d^2=2(1-c)$.

## Numbers

Set $\Delta$, the model's gap at $\Gamma$, to the compiled MgO gap of 7.83 eV (Miglio 2020), and take an assumed hopping $t=$ 1.5 eV. The results below belong to this planar model.

At $k_xd=k_yd=\pi/2$ both $v_x$ and $v_y$ reach their maximum $2t$. There $E_2$ lies 1.86 eV below the $p$ level, and the singular values are 1 and 0.9160. Because $c$ falls as $v$ grows, the latter is the smallest singular value in the whole zone, so $S$ is non-singular throughout.

Compare this with Gram–Schmidt orthonormalisation, which normalises $P|p_x\rangle$ first and then orthogonalises $P|p_y\rangle$ to it. At this wave vector its overlaps with the trial orbitals are $r=\sqrt{(1+c^2)/2}$ and $c/r$. The squared distances are:

| Method | from $p_x$ | from $p_y$ | sum |
|---|---|---|---|
| Löwdin | 0.08399 | 0.08399 | 0.1680 |
| Gram–Schmidt | 0.08215 | 0.08950 | 0.1716 |

Löwdin projection has the smaller sum and treats the two equivalent orbitals equally. Gram–Schmidt favours the orbital that comes first.

The Wannier function at O site $\mathbf R$ is $|w_{j\mathbf R}\rangle=N^{-1/2}\sum_{\mathbf k}e^{-i\mathbf k\cdot\mathbf R}|\phi_{j\mathbf k}\rangle$, for $N$ cells. Its total weight on Mg sites is the zone average of $v_j^2/(D^2c^2)$, which equals 0.0489. The remaining weight, 0.951, sits on O sites. The function is thus an O $p$ orbital with an admixture of Mg $s$.

## A trial set that fails

Replace the trial pair by $(s,p_x)$. Now

$$A=\begin{pmatrix}0&-n_y\\-s_\theta&c\,n_x\end{pmatrix},\qquad \det A=-\frac{v_y}{Dc}.$$

The matrix $A^\dagger A$ is singular on the lines $v_y=0$. Near a point on such a line with $v_x\ne0$, the eigenstates $|1\rangle$ and $|2\rangle$ are continuous. However, $\det U=\det A/|\det A|=-\mathrm{sgn}(v_y)$ changes sign across the line. The projected states therefore jump, although the bands and their gap are the same as before.

## Model and general statement side by side

| General statement | Three-orbital model |
|---|---|
| $U=VW^\dagger$ | singular values $1,c$ replaced by $1,1$ |
| Maximum overlap $\sum_i\sigma_i$ | $1+c$ |
| Independence of the input gauge | $n_j$ cancels from the projected states |
| Smooth if $P$ and the trial sums are smooth and $S$ is non-singular | smooth for $(p_x,p_y)$, since $\det S=c^2>\tfrac12$ |
| No unique maximiser if $S$ is singular | $(s,p_x)$ fails on $v_y=0$ |

For a calculation on a $\mathbf k$ mesh, the steps are:

1. Compute $A$ at each $\mathbf k$.
2. Decompose it as $V\Sigma W^\dagger$ and record the smallest singular value.
3. If that value is non-zero, form $U=VW^\dagger$ and rotate the Bloch states with it.

A zero singular value means that some combination of the trial orbitals has no component in the chosen bands. The trial set must then be changed before the projection can define a gauge there.